**Strain-free tilt in the sine-squared-psi method**

For an isotropic film under equibiaxial stress σ, the plane-spacing strain is (σ/E)[(1+ν) sin²ψ − 2ν], and it vanishes at sin²ψ₀ = 2ν/(1+ν). Here E is the Young modulus, ν the Poisson ratio and ψ the angle between the film normal and the normal of the diffracting planes. The program deforms crystal lattices explicitly, finds their plane spacings, and asserts that the line and its zero agree with these formulas for several moduli, stresses, azimuths and reflections. It also asserts the formula for unequal or normal stress, and compares the cubic-grain formulas with explicit averages over grain rotations. For a model SrTiO₃ film at 500 MPa, the output gives ν = 0.226 and ψ₀ = 37.4°. A fit to peak angles rounded to 0.01° returns 496 MPa. The largest listed shift of sin²ψ₀ is +0.022, shared by the 400 reflection and a perfect (001) texture.

## Numerical verification

```python
"""
X-ray sine-squared-psi line of a film under equibiaxial stress.
Result under test, for an isotropic film with zero normal stress:
    (d - d0)/d0 = (sigma/E) * ((1 + nu)*sin(psi)^2 - 2*nu)
    strain-free direction: sin(psi0)^2 = 2*nu/(1 + nu)
d, d0  : strained and stress-free plane spacing
psi    : angle between film normal and diffracting-plane normal
sigma  : in-plane stress (tension positive), E : Young modulus, nu : Poisson ratio
Spacings are computed from explicitly deformed lattices, and strains from
numerical solution of the stiffness equations.
"""
import numpy as np
from scipy.optimize import brentq

IDENTITY = np.eye(3)


def cubic_stiffness(c11, c12, c44):
    c = np.zeros((6, 6))
    c[:3, :3] = c12
    c[range(3), range(3)] = c11
    c[range(3, 6), range(3, 6)] = c44
    return c


def isotropic_stiffness(young, poisson):
    mu = young / (2 * (1 + poisson))
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    return cubic_stiffness(lam + 2 * mu, lam, mu)


def strain_from_stress(t, stiffness):
    v = np.array([t[0, 0], t[1, 1], t[2, 2], t[1, 2], t[0, 2], t[0, 1]])
    e = np.linalg.solve(stiffness, v)
    return np.array([[e[0], e[5] / 2, e[4] / 2],
                     [e[5] / 2, e[1], e[3] / 2],
                     [e[4] / 2, e[3] / 2, e[2]]])


def stress_from_strain(e, stiffness):
    v = stiffness @ np.array([e[0, 0], e[1, 1], e[2, 2],
                              2 * e[1, 2], 2 * e[0, 2], 2 * e[0, 1]])
    return np.array([[v[0], v[5], v[4]], [v[5], v[1], v[3]], [v[4], v[3], v[2]]])


def frame(direction):
    """Right-handed orthonormal columns; the third is the given direction."""
    w = np.asarray(direction, float)
    w = w / np.linalg.norm(w)
    u = np.cross(IDENTITY[np.argmin(abs(w))], w)
    u = u / np.linalg.norm(u)
    return np.column_stack([u, np.cross(w, u), w])


def spin(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def tilted_normal(sin2, azimuth=0.0):
    s = np.sqrt(sin2)
    return np.array([s * np.cos(azimuth), s * np.sin(azimuth), np.sqrt(1 - sin2)])


def deformed_spacing(strain, normal, hkl, a):
    """Orient a cubic grain so its deformed hkl normal is 'normal'; get spacing."""
    deform = IDENTITY + strain
    rotation = frame(deform.T @ normal) @ frame(hkl).T
    cell = deform @ (a * rotation)
    g = np.linalg.inv(cell).T @ np.asarray(hkl, float)
    assert np.allclose(g / np.linalg.norm(g), normal, atol=1e-12)
    return 1 / np.linalg.norm(g)


def lattice_zero(stress, stiffness, hkl, azimuth=0.0):
    """sin^2(psi) at which the deformed lattice has its stress-free spacing."""
    strain = strain_from_stress(stress, stiffness)
    d_free = 1 / np.linalg.norm(hkl)
    return brentq(lambda s: deformed_spacing(strain, tilted_normal(s, azimuth),
                                             hkl, 1.0) / d_free - 1, 0, 1, xtol=1e-13)


def zero_formula(poisson):
    return 2 * poisson / (1 + poisson)


def angle_deg(sin2):
    return np.degrees(np.arcsin(np.sqrt(sin2)))


# Line and strain-free direction: vary E, nu, stress sign, azimuth, reflection
for young, poisson, sigma, azimuth, hkl in [
        (70e9, 0.10, 1e6, 0.0, (1, 1, 1)), (70e9, 0.35, -1e6, 0.7, (4, 2, 0)),
        (400e9, 0.35, 3e6, 2.0, (3, 1, 1)), (200e9, 0.45, -2e6, 1.1, (4, 0, 0))]:
    stiff = isotropic_stiffness(young, poisson)
    load = np.diag([sigma, sigma, 0.0])
    strain = strain_from_stress(load, stiff)
    for sin2 in (0.0, 0.3, 0.8):
        measured = deformed_spacing(strain, tilted_normal(sin2, azimuth),
                                    hkl, 1.0) * np.linalg.norm(hkl) - 1
        line = sigma / young * ((1 + poisson) * sin2 - 2 * poisson)
        assert abs(measured - line) < 5 * (sigma / young) ** 2 + 1e-14
    root = lattice_zero(load, stiff, hkl, azimuth)
    assert abs(root - zero_formula(poisson)) < 1e-4
    assert abs(root / (1 - root) - 2 * poisson / (1 - poisson)) < 5e-4

# A negative Poisson ratio leaves no strain-free direction
auxetic = strain_from_stress(np.diag([1e6, 1e6, 0.0]), isotropic_stiffness(1e11, -0.2))
assert min(deformed_spacing(auxetic, tilted_normal(s), (1, 0, 0), 1.0)
           for s in np.linspace(0, 1, 21)) > 1

# Unequal in-plane stresses and normal stress move the zero at azimuth 0
for s1, s2, s3 in [(1e6, 0.6e6, 0.0), (1e6, 1e6, 0.2e6), (1e6, 1.3e6, -0.1e6)]:
    nu_test = 0.3
    root = lattice_zero(np.diag([s1, s2, s3]), isotropic_stiffness(1e11, nu_test), (2, 1, 0))
    general = (nu_test * (s1 + s2) - s3) / ((1 + nu_test) * (s1 - s3))
    assert abs(root - general) < 1e-4

# Example inputs: rough typical values for SrTiO3 near room temperature
C11, C12, C44 = 318e9, 102e9, 123e9      # Pa
a0 = 0.3905e-9                           # m
expansion = 9e-6                         # 1/K
sigma = 500e6                            # Pa
wavelength = 0.15406e-9                  # m
thickness, bow_radius, beam = 200e-9, 100.0, 10e-3   # m
temperature_offset, imbalance = 5.0, 0.05            # K, fraction
hkl = (4, 2, 0)
crystal = cubic_stiffness(C11, C12, C44)
compliance = np.linalg.inv(crystal)
s11, s12, s44 = compliance[0, 0], compliance[0, 1], compliance[3, 3]
anisotropy_term = s11 - s12 - s44 / 2


def cubic_gamma(indices):
    h, k, l = np.asarray(indices, float) ** 2
    return (h * k + k * l + l * h) / (h + k + l) ** 2


def grain_constants(gamma):
    return s12 + anisotropy_term * gamma, s11 - s12 - 3 * anisotropy_term * gamma


# Grains under uniform stress: explicit rotation average about the plane normal
load = np.diag([sigma, sigma, 0.0])
spins = 2 * np.pi * np.arange(8) / 8
for indices in [(4, 0, 0), (4, 2, 0), (2, 2, 2), (3, 2, 1)]:
    m = np.array(indices) / np.linalg.norm(indices)
    S1, H = grain_constants(cubic_gamma(indices))
    for sin2 in (0.0, 0.35, 0.9):
        values = []
        for w in spins:
            R = frame(m) @ spin(w) @ frame(tilted_normal(sin2)).T
            values.append(m @ strain_from_stress(R @ load @ R.T, crystal) @ m)
        assert abs(np.mean(values) - sigma * (2 * S1 + H * sin2)) < 1e-12

# Isotropic constants: uniform stress, average over all grain orientations
S1_mean, H_mean = grain_constants(1 / 5)
E = 1 / (S1_mean + H_mean)
nu = -S1_mean * E
# Uniform strain: constants from the two invariant traces of the stiffness
lam_v, mu_v = np.linalg.solve([[9, 6], [3, 12]], [3 * C11 + 6 * C12, 3 * C11 + 6 * C44])
nu_v = lam_v / (2 * (lam_v + mu_v))

trial_stress = np.array([[5., 1, 2], [1, -3, .5], [2, .5, 1]]) * 1e8
trial_strain = np.array([[5., 1, 2], [1, -3, .5], [2, .5, 1]]) * 1e-4
mean_strain, mean_stress = np.zeros((3, 3)), np.zeros((3, 3))
nodes, weights = np.polynomial.legendre.leggauss(6)
for x, weight in zip(nodes, weights):
    for azimuth in 2 * np.pi * np.arange(12) / 12:
        Q = frame(tilted_normal(1 - x * x, azimuth) * np.array([1, 1, np.sign(x)]))
        for w in spins:
            R = Q @ spin(w)
            share = weight / 2 / 12 / len(spins)
            mean_strain += share * R.T @ strain_from_stress(R @ trial_stress @ R.T, crystal) @ R
            mean_stress += share * R.T @ stress_from_strain(R @ trial_strain @ R.T, crystal) @ R
hooke = ((1 + nu) * trial_stress - nu * np.trace(trial_stress) * IDENTITY) / E
assert np.allclose(mean_strain, hooke, rtol=0, atol=1e-12)
assert np.allclose(mean_stress, lam_v * np.trace(trial_strain) * IDENTITY
                   + 2 * mu_v * trial_strain, rtol=0, atol=1.0)

# Perfect (001) fibre film: each grain has a cube axis along the film normal
fibre = strain_from_stress(load, crystal)
fibre_zero = 2 * C12 / (C11 + 2 * C12)
assert abs(-fibre[2, 2] / (fibre[0, 0] - fibre[2, 2]) - fibre_zero) < 1e-12

# Simulated measurement from deformed lattices
film = isotropic_stiffness(E, nu)
d0 = a0 / np.linalg.norm(hkl)
zero = zero_formula(nu)
slope = (1 + nu) * sigma / E
sin2_grid = np.linspace(0, 0.75, 6)


def spacings(stress):
    e = strain_from_stress(np.diag([stress, stress, 0.0]), film)
    return np.array([deformed_spacing(e, tilted_normal(s), hkl, a0) for s in sin2_grid])


def two_theta(d):
    return 2 * np.degrees(np.arcsin(wavelength / (2 * d)))


def recovered(d):
    gradient, intercept = np.polyfit(sin2_grid, d, 1)
    free = intercept + gradient * zero
    return E / (1 + nu) * gradient / free, free


d_film = spacings(sigma)
peaks = two_theta(d_film)
rounded_peaks = np.round(peaks, 2)
d_rounded = wavelength / (2 * np.sin(np.radians(rounded_peaks / 2)))
stress_clean, d0_clean = recovered(d_film)
stress_rounded, d0_rounded = recovered(d_rounded)
assert abs(stress_clean / sigma - 1) < 5e-3     # relative error first order in strain
assert abs(d0_clean / d0 - 1) < 5e-6
assert abs(stress_rounded / sigma - 1) < 0.04   # angle rounding
theta0 = np.radians(two_theta(d0) / 2)
shift_linear = -2 * np.degrees(np.tan(theta0)) * (d_film[0] / d0 - 1)
assert abs((peaks[0] - two_theta(d0)) / shift_linear - 1) < 0.01

line_a, line_b = (np.polyfit(sin2_grid, spacings(x), 1) for x in (200e6, 500e6))
crossing = (line_a[1] - line_b[1]) / (line_b[0] - line_a[0])
assert abs(crossing - zero) < 3e-3

# Neglected effects as shifts of the strain-free sin^2(psi)
def grain_zero(indices):
    S1, H = grain_constants(cubic_gamma(indices))
    return -2 * S1 / H


unequal = np.diag([sigma * (1 + imbalance), sigma * (1 - imbalance), 0.0])
effects = {
    "grain anisotropy, 420": grain_zero(hkl) - zero,
    "grain anisotropy, 400": grain_zero((4, 0, 0)) - zero,
    "grain anisotropy, 222": grain_zero((2, 2, 2)) - zero,
    "uniform strain in grains": zero_formula(nu_v) - zero,
    "perfect (001) fibre": fibre_zero - zero,
    "stress imbalance": lattice_zero(unequal, film, hkl) - zero,
    "film warmer than d0 reference": -expansion * temperature_offset / slope,
    "second order, stretch taken linear in stress": lattice_zero(load, film, hkl) - zero,
}

print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"lattice parameter = {a0*1e9:.4f} nm")
print(f"wavelength = {wavelength*1e9:.5f} nm")
print(f"film stress = {sigma/1e6:.0f} MPa")
print(f"s11, s12, s44 = {s11*1e12:.4f}, {s12*1e12:.4f}, {s44*1e12:.4f} 1/TPa")
print(f"anisotropy term A = {anisotropy_term*1e12:.4f} 1/TPa")
print(f"Young modulus E = {E/1e9:.1f} GPa")
print(f"Poisson ratio nu = {nu:.4f}")
print(f"in-plane strain = {(1-nu)*sigma/E:.4e}")
print(f"normal strain = {-2*nu*sigma/E:.4e}")
print(f"strain slope against sin^2 psi = {slope:.4e}")
print(f"strain-free sin^2 psi0 = {zero:.4f}")
print(f"strain-free angle psi0 = {angle_deg(zero):.2f} deg")
print(f"stress-free 420 spacing d0 = {d0*1e9:.6f} nm")
print(f"stress-free 420 peak 2theta = {two_theta(d0):.3f} deg")
for s, d, p in zip(sin2_grid, d_film, peaks):
    print(f"sin^2 psi {s:.2f}: d = {d*1e9:.6f} nm, 2theta = {p:.3f} deg")
print(f"linear peak shift at psi=0 = {shift_linear:.4f} deg")
print(f"computed peak shift at psi=0 = {peaks[0]-two_theta(d0):.4f} deg")
print(f"stress from unrounded peaks = {stress_clean/1e6:.2f} MPa")
print(f"stress from peaks rounded to 0.01 deg = {stress_rounded/1e6:.1f} MPa")
print(f"d0 from unrounded peaks = {d0_clean*1e9:.6f} nm")
print(f"d0 from rounded peaks = {d0_rounded*1e9:.6f} nm")
print(f"crossing of 200 and 500 MPa lines, sin^2 psi = {crossing:.4f}")
for value in (0.20, 0.25, 0.30, 0.35):
    print(f"nu = {value:.2f}: psi0 = {angle_deg(zero_formula(value)):.2f} deg")
print(f"stress imbalance = +/-{100*imbalance:.0f} %")
print(f"temperature offset = {temperature_offset:.0f} K")
print(f"thermal expansion = {expansion*1e6:.0f} ppm/K")
print("Shifts of strain-free sin^2 psi and resulting angle:")
for name, shift in effects.items():
    print(f"  {name}: {shift:+.5f}, {angle_deg(zero+shift):.2f} deg")
print("largest shift:", max(effects, key=lambda k: round(abs(effects[k]), 9)))
fibre_residual = fibre[2, 2] + (fibre[0, 0] - fibre[2, 2]) * zero
print(f"(001) fibre strain at isotropic psi0 = {fibre_residual:.3e}")
fibre_ratio = (fibre[0, 0] - fibre[2, 2]) / slope
print(f"(001) fibre: apparent/true stress = {fibre_ratio:.4f}")
print(f"film thickness = {thickness*1e9:.0f} nm, bow radius = {bow_radius:.0f} m")
print(f"tilt across {beam*1e3:.0f} mm beam = {np.degrees(beam/bow_radius):.4f} deg")
print(f"film thickness / bow radius = {thickness/bow_radius:.1e}")
print("no test failed")
```

Printed output:

```
C11, C12, C44 = 318, 102, 123 GPa
lattice parameter = 0.3905 nm
wavelength = 0.15406 nm
film stress = 500 MPa
s11, s12, s44 = 3.7250, -0.9046, 8.1301 1/TPa
anisotropy term A = 0.5646 1/TPa
Young modulus E = 285.8 GPa
Poisson ratio nu = 0.2263
in-plane strain = 1.3537e-03
normal strain = -7.9172e-04
strain slope against sin^2 psi = 2.1454e-03
strain-free sin^2 psi0 = 0.3690
strain-free angle psi0 = 37.41 deg
stress-free 420 spacing d0 = 0.087318 nm
stress-free 420 peak 2theta = 123.811 deg
sin^2 psi 0.00: d = 0.087249 nm, 2theta = 123.982 deg
sin^2 psi 0.15: d = 0.087277 nm, 2theta = 123.912 deg
sin^2 psi 0.30: d = 0.087306 nm, 2theta = 123.843 deg
sin^2 psi 0.45: d = 0.087334 nm, 2theta = 123.774 deg
sin^2 psi 0.60: d = 0.087362 nm, 2theta = 123.705 deg
sin^2 psi 0.75: d = 0.087390 nm, 2theta = 123.636 deg
linear peak shift at psi=0 = 0.1700 deg
computed peak shift at psi=0 = 0.1703 deg
stress from unrounded peaks = 500.13 MPa
stress from peaks rounded to 0.01 deg = 496.3 MPa
d0 from unrounded peaks = 0.087318 nm
d0 from rounded peaks = 0.087319 nm
crossing of 200 and 500 MPa lines, sin^2 psi = 0.3688
nu = 0.20: psi0 = 35.26 deg
nu = 0.25: psi0 = 39.23 deg
nu = 0.30: psi0 = 42.79 deg
nu = 0.35: psi0 = 46.06 deg
stress imbalance = +/-5 %
temperature offset = 5 K
thermal expansion = 9 ppm/K
Shifts of strain-free sin^2 psi and resulting angle:
  grain anisotropy, 420: +0.00463, 37.68 deg
  grain anisotropy, 400: +0.02178, 38.69 deg
  grain anisotropy, 222: -0.01654, 36.42 deg
  uniform strain in grains: -0.00121, 37.34 deg
  perfect (001) fibre: +0.02178, 38.69 deg
  stress imbalance: -0.01783, 36.34 deg
  film warmer than d0 reference: -0.02097, 36.15 deg
  second order, stretch taken linear in stress: -0.00025, 37.39 deg
largest shift: grain anisotropy, 400
(001) fibre strain at isotropic psi0 = -5.041e-05
(001) fibre: apparent/true stress = 1.0789
film thickness = 200 nm, bow radius = 100 m
tilt across 10 mm beam = 0.0057 deg
film thickness / bow radius = 2.0e-09
no test failed
```
